\section*{Counting orbital pairs when the exchange momentum-transfer mesh is reduced}

\section*{Problem}

A closed-shell crystal is treated with exact exchange. Its orbitals are known on a $6\times6\times6$ mesh of $\mathbf k$ points, and $M$ bands are occupied for each spin. The exchange sum couples an orbital at $\mathbf k$ to orbitals at $\mathbf k-\mathbf q$, where $\mathbf q$ runs over a separate mesh centred on $\mathbf q=0$. One orbital-pair evaluation means forming one product of two orbitals and contracting it with the Coulomb interaction. Symmetry is not used.

\begin{enumerate}
\item[(a)] Derive the exchange energy per cell as a sum over $\mathbf k$, $\mathbf q$ and band pairs.
\item[(b)] Show that replacing a $6\times6\times6$ $\mathbf q$ mesh by $2\times2\times2$, with all else fixed, divides the number of pair evaluations by 27.
\item[(c)] Show that both meshes need no orbitals beyond those already known, and that a $4\times4\times4$ mesh does.
\item[(d)] A model insulator with $M=4$ has a simple cubic cell with $a=4.8$ bohr and the potential $-A\,[\cos bx+\cos by+\cos bz]$, where $b=2\pi/a$ and $A=2.5$ Ry. The Coulomb interaction is cut off beyond a sphere whose volume is that of as many cells as there are $\mathbf q$ points. For the change of mesh in (b), find the counts, the change in exchange energy (numerically, with the orbitals held fixed), and the gain in total time if exchange takes 95\% of the run.
\end{enumerate}

Rydberg atomic units are used: the kinetic energy is $p^2$, $e^2=2$, and lengths are in bohr. Counts are for one spin channel and one evaluation of the exchange energy.

\section*{Hints}

\begin{enumerate}
\item Write each orbital as a plane wave times a cell-periodic function. What crystal momentum does the product of two such orbitals carry?
\item Separate the sums that label pairs from the sum done inside one pair.
\item For (c), write mesh points as integers over a common denominator.
\item For (d), divide the run time into a part that scales with the pair count and a part that does not.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The exchange sum}

Let $\Omega$ be the cell volume and $N_k$ the number of $\mathbf k$ points. The orbitals are periodic over a supercell of $N_k$ cells and normalized there:
\begin{equation}
\psi_{n\mathbf k}(\mathbf r)=\frac{1}{\sqrt{N_k}}\,e^{i\mathbf k\cdot\mathbf r}u_{n\mathbf k}(\mathbf r),\qquad
\int_\Omega |u_{n\mathbf k}|^2\,d\mathbf r=1 .
\end{equation}
The exchange energy carries a factor $-\tfrac12$ and a sum over two equal spins, which together give $-1$. For the supercell,
\begin{equation}
E_x^{\rm sc}=-\sum_{n\mathbf k}\sum_{m\mathbf k'}\iint
\rho^*(\mathbf r)\,v(\mathbf r-\mathbf r')\,\rho(\mathbf r')\,d\mathbf r\,d\mathbf r',
\qquad \rho=\psi^*_{m\mathbf k'}\psi_{n\mathbf k},
\end{equation}
with $\mathbf r$ in the supercell and $\mathbf r'$ running over the periodic continuation of $\rho$.

Set $\mathbf k'=\mathbf k-\mathbf q$. The plane-wave factors combine to $e^{i\mathbf q\cdot\mathbf r}$, and the rest is cell-periodic, so it has a Fourier series:
\begin{align}
\rho(\mathbf r)&=\frac{1}{N_k\Omega}\sum_{\mathbf G}M_{nm}(\mathbf k,\mathbf q,\mathbf G)\,e^{i(\mathbf q+\mathbf G)\cdot\mathbf r},\\
M_{nm}(\mathbf k,\mathbf q,\mathbf G)&=\int_\Omega e^{-i\mathbf G\cdot\mathbf r}\,u^*_{m,\mathbf k-\mathbf q}\,u_{n\mathbf k}\,d\mathbf r .
\end{align}
Let $v(\mathbf p)=\int v(\mathbf s)e^{-i\mathbf p\cdot\mathbf s}d\mathbf s$. With $\mathbf s=\mathbf r-\mathbf r'$, the integral over $\mathbf r'$ turns $e^{i(\mathbf q+\mathbf G')\cdot\mathbf r'}$ into $v(\mathbf q+\mathbf G')\,e^{i(\mathbf q+\mathbf G')\cdot\mathbf r}$. The integral over $\mathbf r$ then gives $N_k\Omega\,\delta_{\mathbf G\mathbf G'}$. One pair therefore contributes
\begin{equation}
\frac{N_k\Omega}{(N_k\Omega)^2}\sum_{\mathbf G}|M_{nm}|^2v(\mathbf q+\mathbf G)
=\frac{1}{N_k\Omega}\sum_{\mathbf G}|M_{nm}|^2v(\mathbf q+\mathbf G).
\label{eq:pair}
\end{equation}
Dividing by $N_k$ gives the energy per cell. The sum over $\mathbf k'$ with its factor $1/N_k$ is an average over $\mathbf q$, and this average may be taken on a mesh of $N_q$ points:
\begin{equation}
E_x=-\frac{1}{N_kN_q\Omega}\sum_{\mathbf k}\sum_{\mathbf q}\sum_{n,m=1}^{M}\sum_{\mathbf G}
|M_{nm}(\mathbf k,\mathbf q,\mathbf G)|^2\,v(\mathbf q+\mathbf G).
\label{eq:ex}
\end{equation}
When $N_q=N_k$ this is the full double sum over the $\mathbf k$ mesh. When $N_q<N_k$ it is an approximation to it.

\subsection*{(b) The count}

In Eq.~(\ref{eq:ex}) the labels $\mathbf k$, $\mathbf q$, $n$ and $m$ select a pair. The sum over $\mathbf G$ is the work done inside one evaluation, and its length is set by the plane-wave basis, not by the $\mathbf q$ mesh. Hence
\begin{equation}
P=N_kN_qM^2 .
\label{eq:count}
\end{equation}
With $N_k$ and $M$ fixed, they cancel in the ratio:
\begin{equation}
\frac{P_6}{P_2}=\frac{N_k\,6^3M^2}{N_k\,2^3M^2}=\left(\frac62\right)^3=27 .
\end{equation}
The mesh is three times coarser in each of three independent directions. Reducing it in one direction alone would give a factor of 3.

The same ratio holds when the exchange operator is applied to $M_{\rm out}$ bands, some of them empty. The outer band sum then has $M_{\rm out}$ terms and the inner one $M$, so $M^2$ becomes $M_{\rm out}M$, which also cancels.

\subsection*{(c) Which orbitals are needed}

Measure each component of $\mathbf k$ and $\mathbf q$ in units of the reciprocal lattice vector along it. Then $k=i/6$ with integer $i$. For the two-point mesh $q=s/2$, and
\begin{equation}
k-q=\frac i6-\frac s2=\frac{i-3s}{6}.
\end{equation}
The numerator is an integer, so $k-q$ is a point of the original mesh, up to a reciprocal lattice vector. For the six-point mesh $k-q=(i-s)/6$, with the same conclusion. In both cases the 216 known points suffice.

For the four-point mesh $q=s/4$, and
\begin{equation}
k-q=\frac i6-\frac s4=\frac{2i-3s}{12}.
\end{equation}
With $s=0$ the numerator takes every even value modulo 12, and with $s=1$ every odd value. All 12 points per direction occur, so orbitals are needed at $12^3=1728$ points, eight times as many as are known. Equation~(\ref{eq:count}) still counts the pairs, but the extra orbitals must be computed. A $\mathbf q$ mesh whose divisions divide those of the $\mathbf k$ mesh avoids this.

\subsection*{(d) A model insulator}

Take a simple cubic crystal with the potential
\begin{equation}
V(\mathbf r)=-A\,[\cos bx+\cos by+\cos bz],\qquad b=\frac{2\pi}{a},
\end{equation}
where $a=4.8$ bohr and $A=2.5$ Ry. The orbitals are products of one-dimensional states. One s-like and three p-like bands are filled, so $M=4$, and the gap above them is 1.095 Ry, or 14.9 eV.

\paragraph{Counts.} There are $M^2=16$ band pairs for each $(\mathbf k,\mathbf q)$, so
\begin{align}
P_6&=216\times216\times16=746\,496,\\
P_2&=216\times8\times16=27\,648,
\end{align}
and $746\,496/27\,648=27$. These counts were also obtained by scanning all pairs of $\mathbf k$ points and keeping those whose difference lies on the $\mathbf q$ mesh. The scan finds the same numbers.

That the $6\times6\times6$ sum contains the pairs it should can be tested by replacing $v(\mathbf r)$ with a delta function, for which $v(\mathbf p)=1$. The double integral of the squared one-spin density matrix then collapses to $\int_\Omega n_\sigma^2\,d\mathbf r$, where $n_\sigma$ is the density of one spin. Every term in the pair sum is non-negative, so leaving out a pair with a nonzero product would lower it. The pair sum and the density integral both come out as $0.582266$ bohr$^{-3}$.

\paragraph{The Coulomb singularity.} For the bare interaction $v(\mathbf p)=8\pi/p^2$ diverges at $\mathbf q+\mathbf G=0$, a point that both meshes contain. Spherical truncation removes the divergence by cutting the interaction off at a radius $R$:
\begin{align}
v(p)&=4\pi\int_0^R r^2\,\frac2r\,\frac{\sin pr}{pr}\,dr
=\frac{8\pi}{p}\int_0^R\sin pr\,dr
=\frac{8\pi}{p^2}\,(1-\cos pR).
\end{align}
For small $p$, $1-\cos pR\to p^2R^2/2$, so $v(0)=4\pi R^2$. The sphere is given the volume spanned by the $\mathbf q$ mesh, $4\pi R^3/3=N_q\Omega$. This makes $R=17.87$ bohr for $6\times6\times6$ and $5.96$ bohr for $2\times2\times2$. The treatment changes the value of a pair's contribution but not the number of pairs.

\paragraph{Energies.} The $\mathbf k$ mesh, orbitals and plane-wave basis are held fixed, while $R$ follows the $\mathbf q$ mesh:
\begin{center}
\begin{tabular}{crr}
$\mathbf q$ mesh & pairs & $E_x$ (Ry per cell)\\
\hline
$6\times6\times6$ & 746\,496 & $-7.8786$\\
$3\times3\times3$ & 93\,312 & $-7.8855$\\
$2\times2\times2$ & 27\,648 & $-7.9085$\\
$1\times1\times1$ & 3\,456 & $-8.1681$
\end{tabular}
\end{center}
Going from $6\times6\times6$ to $2\times2\times2$ shifts the exchange energy by $-0.0299$ Ry per cell, or $-0.41$ eV. This is 0.38\% of the $6\times6\times6$ value. The percentage refers to the total exchange energy, which is large; 0.41 eV per cell is not small beside many energy differences of interest. The $3\times3\times3$ mesh needs one eighth of the full pair count and shifts the energy by $-0.0069$ Ry. The $6\times6\times6$ result is the reference here, not a converged limit: with $\mathbf k$ and $\mathbf q$ meshes both $12\times12\times12$ the energy is 0.0005 Ry higher.

\paragraph{Why a coarse mesh can work.} Hold $R$ fixed for the moment, and let $F(\mathbf q)$ be everything in Eq.~(\ref{eq:ex}) except the average over $\mathbf q$. Shifting $\mathbf q$ by a reciprocal lattice vector merely relabels $\mathbf G$, so $F$ is periodic and can be written $F(\mathbf q)=\sum_{\mathbf T}F_{\mathbf T}e^{i\mathbf q\cdot\mathbf T}$, with $\mathbf T$ the lattice vectors. The continuous average over the zone is $F_{\mathbf 0}$. On a mesh with $n$ divisions per direction, each component contributes the geometric sum
\begin{equation}
\frac1n\sum_{s=0}^{n-1}e^{2\pi i s t/n}=
\begin{cases}1,& t\ \text{a multiple of } n,\\ 0,&\text{otherwise,}\end{cases}
\end{equation}
where $t$ is the component of $\mathbf T$ in units of $a$. The mesh average is therefore $F_{\mathbf 0}$ plus the terms $F_{\mathbf T}$ whose components are all multiples of $n$. The shortest such $\mathbf T$, apart from $\mathbf 0$, has length $na$: 9.6 bohr for $n=2$ and 28.8 bohr for $n=6$.

For a dense $\mathbf k$ mesh, $-F_{\mathbf T}$ is the squared density matrix, taken as a function of the separation of its two points, multiplied by the interaction displaced by $\mathbf T$ and integrated over the separation. The displaced interaction fills a sphere of radius $R$ around $\mathbf T$, so $F_{\mathbf T}$ is small only if the density matrix has decayed before that sphere begins, at a separation of $na-R$. This is why $R$ must follow the mesh. With $4\pi R^3/3=N_q\Omega$, $R=0.62\,na$, and the nearest sphere begins at 3.6 bohr for $n=2$ and 10.9 bohr for $n=6$. Keeping $R=17.87$ bohr on the $2\times2\times2$ mesh would fail, because the displaced spheres would then cover the region where the density matrix is largest; the energy comes out as $-23.7$ Ry. The shifts in the table contain the mesh error together with the effect of changing $R$. For $n=2$, reducing $R$ to 5.96 bohr on the $6\times6\times6$ mesh contributes $+0.0061$ Ry, and coarsening the $\mathbf q$ mesh at that $R$ contributes $-0.0360$ Ry, almost all of it from the six nearest $\mathbf T$. The equal-volume radius is a convention, and the shift depends on it: with $R=na/2=4.8$ bohr it is $-0.011$ Ry instead of $-0.030$ Ry.

\paragraph{Total time.} Let exchange take a fraction $f$ of the original time. Suppose that its cost is proportional to the pair count, that the rest is unchanged, and that the number of exchange evaluations is the same. The new time, relative to the old, is $(1-f)+f/27$, so the gain is
\begin{equation}
S=\frac{1}{1-f+f/27}.
\end{equation}
For the assumed $f=0.95$,
\begin{equation}
S=\frac{1}{0.05+0.0352}=11.7 .
\end{equation}
As $f\to1$ the gain tends to 27. At $f=0.95$ it could not exceed $1/0.05=20$ even if exchange cost nothing.

\paragraph{Beside a real solid.} The parameters give the model a cell volume and a gap close to those of LiF. The cell volume, $(0.254\ {\rm nm})^3\approx0.016$ nm$^3$, is close to that of one formula unit. The gap of LiF is roughly 14 eV and direct at $\Gamma$, whereas the gap of the model is indirect, with a smallest direct gap of 15.5 eV. The four filled bands match fluorine 2s and 2p in number and in s or p character, but their widths and separation were not fitted to LiF. The model omits the rock-salt lattice, self-consistency and the lithium 1s band. Keeping that band would make $M=5$ and multiply both counts by $25/16$, leaving the ratio at 27. The energy shift of 0.41 eV belongs to the model and should not be carried over to LiF. The mesh error in a semiconductor with a small gap was not computed here and may differ. The factor of 27 also rests on symmetry not being used; the second variation shows that using it can lower the factor to about 13.

\section*{Variation 1: both meshes are reduced}

\textit{The $\mathbf k$ mesh and the $\mathbf q$ mesh both go from $6\times6\times6$ to $2\times2\times2$. What is the factor now?}

Both $N_k$ and $N_q$ in Eq.~(\ref{eq:count}) fall by 27, so
\begin{equation}
\frac{P_{6,6}}{P_{2,2}}=\frac{216\times216\times16}{8\times8\times16}=\frac{746\,496}{1024}=729=27^2 .
\end{equation}
This is a different approximation. The coarser $\mathbf k$ mesh also affects the density, the kinetic energy and every other zone average, whereas reducing the $\mathbf q$ mesh alone touches the exchange term directly and the rest only through self-consistency.

\section*{Variation 2: cubic symmetry is used}

\textit{The crystal has the 48 operations of the full cubic group. Does the factor of 27 survive?}

It depends on where symmetry enters. Suppose first that it reduces only the outer list of $\mathbf k$ points, while the full $\mathbf q$ mesh is kept for each of them. This is allowed because both $\mathbf q$ meshes are themselves cubic, so equivalent $\mathbf k$ points give equal contributions after the sums over $\mathbf q$ and bands. The 216 points reduce to 20, and
\begin{equation}
\frac{20\times216\times16}{20\times8\times16}=\frac{69\,120}{2560}=27 .
\end{equation}

Now let symmetry act on $\mathbf k$ and $\mathbf q$ together, keeping one representative of each set of equivalent pairs $(\mathbf k,\mathbf q)$ and all 16 band pairs for it. All band pairs are kept because an operation can mix the p-like bands. Explicit enumeration leaves 1540 inequivalent pairs for the fine mesh and 120 for the coarse one, so the ratio is
\begin{equation}
\frac{1540}{120}=12.8 .
\end{equation}
The reason lies in the average number of equivalent pairs that one representative replaces:
\begin{equation}
\frac{216\times216}{1540}=30.3,\qquad \frac{216\times8}{120}=14.4 .
\end{equation}
Symmetry saves less on the coarse mesh, as a count by direction shows. In one direction there are $6\times6=36$ pairs $(k,q)$ on the fine mesh and $6\times2=12$ on the coarse one. Changing the signs of $k$ and $q$ together leaves a pair unchanged, up to a reciprocal lattice vector, when each of them is 0 or $\tfrac12$. This holds for 4 pairs on either mesh. The others combine in twos, so $4+32/2=20$ and $4+8/2=8$ inequivalent pairs remain per direction. Since the three directions may be permuted, what remains is to choose three of these without regard to order, repetition allowed: $20\cdot21\cdot22/6=1540$ and $8\cdot9\cdot10/6=120$ choices. Pairs left unchanged by a sign change or by exchanging two directions form a larger share on the coarse mesh, so each representative replaces fewer pairs there. The ratio becomes $27\times14.4/30.3=12.8$. The coarse mesh is still the cheaper one, with $120\times16=1920$ evaluations against $1540\times16=24\,640$. This count uses the 48 point operations only. Also using the interchange of $\mathbf k$ and $\mathbf k-\mathbf q$, which leaves the sum over band pairs unchanged, reduces the numbers to 819 and 74, a ratio of 11.1.

\section*{Values computed for the example and the checks}
\begin{verbatim}
lattice constant a = 4.8 bohr = 0.254 nm
potential amplitude A = 2.5 Ry
occupied bands per spin = 4
band gap = 1.095 Ry = 14.9 eV
k points in 6x6x6 mesh = 216
q points in 6x6x6 mesh = 216, in 2x2x2 mesh = 8
band pairs per (k, q) = 16
pair evaluations, q mesh 6x6x6 = 746496
pair evaluations, q mesh 3x3x3 = 93312
pair evaluations, q mesh 2x2x2 = 27648
pair evaluations, q mesh 1x1x1 = 3456
ratio of pair evaluations, 6x6x6 to 2x2x2 = 27
pair evaluations, k and q meshes both 2x2x2 = 1024
ratio if both meshes are reduced = 729
distinct k-q points needed, q mesh 2x2x2 = 216
distinct k-q points needed, q mesh 4x4x4 = 1728
distinct k-q points needed, q mesh 6x6x6 = 216
inequivalent k points, cubic symmetry = 20
pairs with outer k symmetry, q 6x6x6 = 69120
pairs with outer k symmetry, q 2x2x2 = 2560
ratio with outer k symmetry only = 27
inequivalent (k,q), q 6x6x6 = 1540
inequivalent (k,q), q 2x2x2 = 120
ratio with joint (k,q) symmetry = 12.83
cutoff radius, q mesh 6x6x6 = 17.866 bohr
exchange energy, q mesh 6x6x6 = -7.87864 Ry per cell
cutoff radius, q mesh 3x3x3 = 8.933 bohr
exchange energy, q mesh 3x3x3 = -7.88552 Ry per cell
cutoff radius, q mesh 2x2x2 = 5.955 bohr
exchange energy, q mesh 2x2x2 = -7.90852 Ry per cell
cutoff radius, q mesh 1x1x1 = 2.978 bohr
exchange energy, q mesh 1x1x1 = -8.16810 Ry per cell
energy change, 2x2x2 minus 6x6x6 = -0.02987 Ry per cell
the same change = -0.4065 eV per cell
relative size of the change = 0.379 %
real-space test energy (small basis) = -7.91079511 Ry per cell
reciprocal-space test energy = -7.91079511 Ry per cell
contact-kernel pair sum = 0.58226630 bohr^-3
integral of squared spin density = 0.58226630 bohr^-3
assumed exchange share of run time = 95 %
total-time gain for that share = 11.7
\end{verbatim}
